# Wall selectivity from the perpendicular windows of a confined diblock

## Model

An incompressible melt of a symmetric AB diblock copolymer fills a laterally unbounded slit of thickness $h$ between identical rigid walls. The blocks are strongly segregated, so the AB interfaces are sharp and have a tension $\gamma_{AB}$. The A and B domains meet a wall with tensions $\gamma_{AS}$ and $\gamma_{BS}$. We compare the equilibrium free energies of uniform stacks of flat lamellae, parallel or perpendicular to the walls, and take each stack to keep its bulk structure up to the walls.

A stack of period $L$ has two interfaces per period, and the stretching of its Gaussian chains costs an energy per volume $KL^2$. The free-energy density is $f=2\gamma_{AB}/L+KL^2$. Its minimum defines the natural period $L_0$, so $K=\gamma_{AB}/L_0^3$ and

$$f=\frac{3\gamma_{AB}}{L_0}\left(\frac{\lambda^2}{3}+\frac{2}{3\lambda}\right),\qquad \lambda=\frac{L}{L_0}.$$

Perpendicular lamellae are free to take $\lambda=1$. They cover each wall half with A and half with B, and the two walls together cost $\gamma_{AS}+\gamma_{BS}$ per unit area.

A parallel stack with the preferred block at both walls saves $|\gamma_{AS}-\gamma_{BS}|$ of this cost, but it must hold a whole number $n\ge1$ of periods, so that $\lambda=h/(nL_0)$. A parallel stack with A at one wall and B at the other saves nothing. It ties with the perpendicular state at half-integer $h/L_0$ and lies higher elsewhere, so it shifts no boundary. The lamellae therefore stand perpendicular when

$$|\gamma_{AS}-\gamma_{BS}|<3\gamma_{AB}\frac{h}{L_0}\left(\frac{\lambda^2}{3}+\frac{2}{3\lambda}-1\right)$$

for every $n$. With the reduced thickness $t=h/L_0$ and the selectivity $\eta=|\gamma_{AS}-\gamma_{BS}|/\gamma_{AB}$, this reads

$$\eta<b_n(t)=\frac{t^3}{n^2}-3t+2n=n(\lambda-1)^2(\lambda+2).\tag{1}$$

## Bands and windows

The bound vanishes at the commensurate thickness $t=n$. For $n<t<n+1$ the lowest bound is either $b_n$, which rises, or $b_{n+1}$, which falls. The greatest mismatch occurs where they cross, at $t^3=2n^2(n+1)^2/(2n+1)$. With $m=n+\tfrac12$, the bound there is

$$b_n^*=3m+\frac{1}{4m}-3m\left(1-\frac{1}{4m^2}\right)^{2/3}=\frac{3}{4m}+\frac{1}{48m^3}+\dots\tag{2}$$

All terms of this binomial series are positive, so $b_n^*$ decreases with $n$. For large $n$ the tolerated difference of wall tensions tends to $3\gamma_{AB}/(4n)$.

At fixed $\eta$, a *band* of parallel lamellae surrounds each $t=n$. Its edges solve $b_n=\eta$, that is,

$$\lambda^3-3\lambda+2-\frac{\eta}{n}=0.\tag{3}$$

For $0<\eta<2n$, the substitution $\lambda=2\cos\varphi$ gives the two positive roots

$$\lambda_\pm(n)=2\cos\frac{\pi\mp\theta}{3},\qquad \theta=\arccos\left(1-\frac{\eta}{2n}\right),\tag{4}$$

and the edges lie at $h_\pm=nL_0\lambda_\pm$. Between bands $n$ and $n+1$ lies the $n$th perpendicular *window*, which is open if $\eta<b_n^*$.

## The data and the problem

The following values are made for the exercise and rounded as readings would be. A high-$\chi$ copolymer is equilibrated in slits of graded thickness, and the edges of three successive parallel bands are recorded.

| Band | Lower edge $h_-$ (nm) | Upper edge $h_+$ (nm) |
|---|---|---|
| first | 9.3 | 14.6 |
| second | 20.0 | 27.8 |
| third | 31.3 | 40.5 |

Each edge has an independent error of standard deviation $\sigma$ = 0.1 nm, rounding included. A separate, independent reading gives $\gamma_{AB}$ = 3.0 ± 0.3 mN/m. We seek $L_0$, the difference of wall tensions, and the greatest thickness at which the lamellae stand perpendicular.

## Inverting one band

Both edges of a band satisfy (3). Subtracting the two equations and dividing by $\lambda_+-\lambda_-$ eliminates $\eta$ and leaves $\lambda_-^2+\lambda_-\lambda_++\lambda_+^2=3$. This relation, and its insertion into (3), give

$$nL_0=\sqrt{\frac{h_-^2+h_-h_++h_+^2}{3}},\qquad \eta=n\left[2-\lambda_-\lambda_+(\lambda_-+\lambda_+)\right].\tag{5}$$

The first formula needs no knowledge of $n$. It yields 12.05, 24.01 and 36.00 nm. These values stand close to the ratio 1 : 2 : 3, which identifies the bands as $n=1,2,3$.

The tensions enter (3) through $\eta$ alone. The edges thus fix neither the scale of the tensions nor which block the walls prefer. A common calibration factor in all thicknesses multiplies $L_0$ by that factor and leaves $\eta$ unchanged.

## Propagation of errors

We work to first order in the errors. Varying the edge condition $b_n(h/L_0)=\eta$ gives

$$\delta h=t\,\delta L_0+\frac{L_0\,\delta\eta}{s},\qquad s=b_n'(t)=3(\lambda^2-1).\tag{6}$$

The slope $s$ is positive at an upper edge and negative at a lower one. A larger period therefore moves both edges up, while a larger selectivity moves them apart. Solving (6) for the two edges of one band, with $D=s_+t_+-s_-t_->0$, gives

$$\delta L_0=\frac{s_+\delta h_+-s_-\delta h_-}{D},\qquad \delta\eta=\frac{s_+s_-\,(t_+\delta h_--t_-\delta h_+)}{L_0D}.$$

Independent errors add in quadrature, so

$$\sigma_L=\frac{\sigma\sqrt{s_+^2+s_-^2}}{D},\qquad \sigma_\eta=\frac{\sigma\,|s_+s_-|\sqrt{t_+^2+t_-^2}}{L_0D}.\tag{7}$$

Equations (5) and (7) give three separate estimates.

| $n$ | $L_0$ (nm) | $\eta$ |
|---|---|---|
| 1 | 12.05 ± 0.07 | 0.144 ± 0.008 |
| 2 | 12.00 ± 0.04 | 0.158 ± 0.006 |
| 3 | 12.00 ± 0.02 | 0.147 ± 0.005 |

The thicker bands give the smaller errors. For $\eta\ll n$, (1) gives $\lambda_\pm\simeq1\pm\epsilon$ with $\epsilon=\sqrt{\eta/(3n)}$. Then $s_\pm\simeq\pm6\epsilon$ and $D\simeq12n\epsilon$, and (7) reduces to

$$\sigma_L\simeq\frac{\sigma}{\sqrt2\,n},\qquad \sigma_\eta\simeq\frac{\sigma}{L_0}\sqrt{\frac{6\eta}{n}}.$$

A thick stack shares the mismatch among more periods, so its bound is flatter and its edges move farther for a given change of $\eta$.

## Combining the bands

We minimise $Q=\sum_i[h_i-L_0t_i(\eta)]^2/\sigma^2$ over the six edges, with $t_i=n\lambda_\pm$ from (4). Since $dt_i/d\eta=1/s_i$, the conditions for the minimum are

$$L_0=\frac{\sum_ih_it_i}{\sum_it_i^2},\qquad \sum_i\frac{h_i-L_0t_i}{s_i}=0.$$

Inserting the first into the second leaves one equation for $\eta$, which is solved numerically.

Let $J$ be the matrix with rows $(t_i,\,1/s_i)$, and let $M=J^{\mathsf T}J$. By (6), data errors $\delta\mathbf h$ shift the fitted pair $(\delta L_0,\,L_0\delta\eta)$ by $M^{-1}J^{\mathsf T}\delta\mathbf h$. The covariance of this pair is therefore $\sigma^2M^{-1}J^{\mathsf T}JM^{-1}=\sigma^2M^{-1}$.

The fit gives $L_0$ = 12.00 ± 0.02 nm and $\eta$ = 0.150 ± 0.003, with $Q$ = 3.4 for four degrees of freedom. The difference of wall tensions, $\eta\gamma_{AB}$, has the variance $\gamma_{AB}^2\sigma_\eta^2+\eta^2\sigma_\gamma^2$, where $\sigma_\gamma$ is the error of $\gamma_{AB}$. Hence $|\gamma_{AS}-\gamma_{BS}|$ = 0.45 ± 0.05 mN/m. The edges contribute 0.010 mN/m to this error, and the reading of $\gamma_{AB}$ contributes the larger part, 0.045 mN/m.

## The last window

An open window has the width

$$w_n=L_0\left[(n+1)\lambda_-(n+1)-n\lambda_+(n)\right].$$

With the fitted parameters, (2) and (4) give the following values.

| $n$ | $b_n^*$ | Greatest tolerated difference $\gamma_{AB}b_n^*$ (mN/m) | $w_n$ (nm) |
|---|---|---|---|
| 1 | 0.506 | 1.52 | 5.5 |
| 2 | 0.301 | 0.90 | 3.5 |
| 3 | 0.215 | 0.64 | 2.0 |
| 4 | 0.167 | 0.50 | 0.6 |
| 5 | 0.136 | 0.41 | closed |

The fitted $\eta$ lies 5.3 standard deviations below $b_4^*$ and 4.2 above $b_5^*$. Because $b_n^*$ decreases with $n$, the fourth window is the last open one.

Applying (6) to its two edges gives the variance of its width as $\sigma^2\,\mathbf v^{\mathsf T}M^{-1}\mathbf v$, with

$$\mathbf v=\left(\frac{w_4}{L_0},\ \frac{1}{s_-(5)}-\frac{1}{s_+(4)}\right)^{\mathsf T}.$$

The window extends from 53.3 to 53.9 nm and has a width of 0.63 ± 0.12 nm. These results depend on $L_0$ and $\eta$ and are unaffected by the error of $\gamma_{AB}$. In slits thicker than 53.9 nm, the fitted model has parallel lamellae at equilibrium.